# Why the Paschen Minimum Does Not Make Nanometre Air Gaps Safe: verification in Python

```python
"""
Result under test: the Paschen minimum limits self-sustained gas avalanches,
not conduction.  In a gap much shorter than the electron free path the gas gain
is close to one, while electron tunnelling from the cathode can carry current
at voltages far below the Paschen minimum.

Symbols: V voltage (V), d gap (nm), F = V/d field (V/nm), PATH free path (nm),
V_ION ionization voltage (V), GAMMA electrons released per returning ion,
PHI work function (eV), E_FERMI Fermi energy (eV), eps depth of the normal
energy below the Fermi level (eV), J current density (A/m^2).
The gas model lets an electron restart from rest after every collision.
The feedback gain and the Paschen curve use its local approximation: every
electron ionizes at the mean rate alpha(V/d) from the point where it starts.
This gives a minimum of 188 V; following each electron from rest gives about
260 V.
Electrodes are flat free-electron metals at zero temperature.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import airy, digamma

PATH, V_ION, GAMMA = 1000.0, 15.0, 0.01
PHI, E_FERMI, J_LIMIT = 4.5, 8.0, 1.0

K2 = 2 * sc.m_e * sc.e / sc.hbar**2 * 1e-18       # 2m/hbar^2, 1/(eV nm^2)
B_FN = 4 / 3 * np.sqrt(K2)                        # V/nm/eV^1.5
SUPPLY = 4 * np.pi * sc.m_e * sc.e**3 / sc.h**3   # A/m^2/eV^2
COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9 # eV nm
rng = np.random.default_rng(7)


# ---------- gas avalanche ----------
def alpha(field):
    return np.exp(-V_ION / (field * PATH)) / PATH


# ionization rate from simulated free flights
test_field = V_ION / PATH
flights = rng.exponential(PATH, 1_000_000)
alpha_mc = np.sum(flights > V_ION / test_field) / flights.sum()
assert abs(alpha_mc / alpha(test_field) - 1) < 0.01


def ionizations_per_electron(V, d, n=2_000_000):
    """Simulated ionizing collisions of one primary electron in a finite gap."""
    position, count = np.zeros(n), 0
    while position.size:
        step = rng.exponential(PATH, position.size)
        position = position + step
        inside = position < d
        count += np.sum(inside & (step > V_ION * d / V))
        position = position[inside]
    return count / n


short_d, short_V = 0.05 * PATH, 2 * V_ION
short_mc = ionizations_per_electron(short_V, short_d)
short_formula = short_d / PATH * (1 - V_ION / short_V)
short_local = alpha(short_V / short_d) * short_d
# the short-gap formula omits relative terms of order d/PATH = 0.05
assert abs(short_mc / short_formula - 1) < 0.05
assert short_local > 1.8 * short_mc

# steady electron current with ion feedback, from the discretized continuity law
cells, growth, seed = 400, 3.0, 1.0
h = growth / cells
matrix, rhs = np.zeros((cells + 1, cells + 1)), np.zeros(cells + 1)
matrix[0, 0], matrix[0, -1], rhs[0] = 1 + GAMMA, -GAMMA, seed
for i in range(cells):
    matrix[i + 1, i], matrix[i + 1, i + 1] = -1 - h / 2, 1 - h / 2
current_grid = np.linalg.solve(matrix, rhs)[-1]


def feedback_gain(alpha_d):
    gain = np.exp(alpha_d)
    return gain / (1 - GAMMA * (gain - 1))


assert abs(current_grid / feedback_gain(growth) - 1) < 1e-3


# Paschen minimum: root of the breakdown criterion, then numerical minimum
def criterion(V, d):
    return GAMMA * np.expm1(alpha(V / d) * d) - 1


def paschen_voltage(d):
    return brentq(criterion, 1.0, 1e6, args=(d,))


log_gain = np.log(1 + 1 / GAMMA)
V_min, d_min = np.e * V_ION * log_gain, np.e * PATH * log_gain
d_dead = PATH * log_gain
found = minimize_scalar(paschen_voltage, bounds=(6 * PATH, 60 * PATH),
                        method="bounded")
assert abs(found.fun / V_min - 1) < 1e-6
assert abs(found.x / d_min - 1) < 1e-2
assert criterion(1e9, 0.99 * d_dead) < 0 < criterion(1e9, 1.01 * d_dead)

# ---------- electron emission ----------
nodes, weights = np.polynomial.legendre.leggauss(200)
EPS = E_FERMI * (nodes + 1) / 2
WEIGHT = E_FERMI * weights / 2


def exponent_plain(V, d):
    height = PHI + EPS
    return B_FN * d / V * (height**1.5 - np.maximum(height - V, 0)**1.5)


def image_energy(x, d):
    z = x / d
    return COULOMB / (4 * d) * (digamma(z) + digamma(1 - z) + 2 * np.euler_gamma)


def exponent_numeric(V, d, image=True, points=3000):
    u = (np.arange(points) + 0.5) / points
    x, dx = d * u**2, 2 * d * u / points
    shape = -V * x / d + (image_energy(x, d) if image else 0.0)
    barrier = np.maximum(PHI + EPS[:, None] + shape, 0)
    return 2 * np.sqrt(K2) * (np.sqrt(barrier) @ dx)


def transmission_airy(eps, V, d):
    """Exact transmission of the tilted barrier between free-electron metals."""
    F, energy = V / d, E_FERMI - eps
    k_in, k_out = np.sqrt(K2 * energy), np.sqrt(K2 * (energy + V))
    s, x0 = (K2 * F)**(1 / 3), (PHI + eps) / F
    ai, aip, bi, bip = airy(s * (x0 - d))
    slope = -1j * k_out / s
    a, b = np.pi * (bip - slope * bi), np.pi * (slope * ai - aip)
    ai, aip, bi, bip = airy(s * x0)
    psi, dpsi = a * ai + b * bi, -s * (a * aip + b * bip)
    incident = (psi + dpsi / (1j * k_in)) / 2
    return k_out / k_in / np.abs(incident)**2


def current(transmission, V):
    return SUPPLY * np.sum(WEIGHT * np.minimum(EPS, V) * transmission)


def J_plain(V, d):
    return current(np.exp(-exponent_plain(V, d)), V)


def J_image(V, d):
    return current(np.exp(-exponent_numeric(V, d)), V)


def J_exact(V, d):
    return current(transmission_airy(EPS, V, d), V)


def linearized(V, d):
    """Return current density, decay energy w and exponent at the Fermi level."""
    rest = max(PHI - V, 0.0)
    G0 = B_FN * d / V * (PHI**1.5 - rest**1.5)
    w = 1 / (1.5 * B_FN * d / V * (np.sqrt(PHI) - np.sqrt(rest)))
    return SUPPLY * w**2 * np.exp(-G0) * (1 - np.exp(-V / w)), w, G0


A_FN = sc.e**3 / (8 * np.pi * sc.h) / sc.e * 1e18  # A/m^2 eV/(V/nm)^2


def fowler_nordheim(F):
    return A_FN * F**2 / PHI * np.exp(-B_FN * PHI**1.5 / F)


# WKB action: closed form against quadrature along the gap
for V, d in ((10.0, 3.0), (1.0, 1.0)):
    difference = exponent_numeric(V, d, image=False) - exponent_plain(V, d)
    assert np.max(np.abs(difference)) < 0.02

# linearized law against the full energy integral
J_lin, w_main, G_main = linearized(10.0, 3.0)
corrected = fowler_nordheim(10 / 3) * (1 - 1.5 * w_main / PHI)
assert abs(corrected / J_plain(10.0, 3.0) - 1) < 0.01
assert abs(J_lin / fowler_nordheim(10 / 3) - 1) < 1e-6
J_lin_direct, w_direct, G_direct = linearized(1.0, 1.0)
# w is not small against the barrier here, so curvature of the exponent matters
assert abs(J_lin_direct / J_plain(1.0, 1.0) - 1) < 0.2
assert fowler_nordheim(1.0) < 1e-10 * J_plain(1.0, 1.0)


# Airy transmission against direct integration of the Schroedinger equation
def transmission_ode(eps, V, d):
    energy = E_FERMI - eps
    k_in, k_out = np.sqrt(K2 * energy), np.sqrt(K2 * (energy + V))
    run = solve_ivp(lambda x, y: [y[1], K2 * (PHI + eps - V * x / d) * y[0]],
                    (d, 0), [1 + 0j, 1j * k_out], method="DOP853",
                    rtol=1e-10, atol=1e-12)
    psi, dpsi = run.y[:, -1]
    return k_out / k_in / abs((psi + dpsi / (1j * k_in)) / 2)**2


for V, d in ((10.0, 3.0), (1.0, 1.0)):
    ratio = transmission_ode(0.1, V, d) / transmission_airy(0.1, V, d)
    assert abs(ratio - 1) < 1e-5


# image energy against the mode integral of the two-plate Poisson problem
def mode(k, x, d):
    top = (1 - np.exp(-2 * k * x)) * (1 - np.exp(-2 * k * (d - x)))
    return top / (1 - np.exp(-2 * k * d)) - 1


for x in (0.6, 1.5):
    direct = COULOMB / 2 * quad(mode, 1e-12, 60, args=(x, 3.0), limit=200)[0]
    assert abs(direct / image_energy(x, 3.0) - 1) < 1e-6

cases = [(3.0, 10.0), (3.0, 6.0), (1.0, 1.0)]
table = []
for d, V in cases:
    row = (J_plain(V, d), J_exact(V, d), J_image(V, d))
    assert 0.5 < row[1] / row[0] < 5 and row[2] > row[0]
    table.append(row)


# ---------- onset of a chosen leakage limit ----------
def onset(model, d):
    return brentq(lambda V: np.log(model(V, d) / J_LIMIT), 0.1 * d, 5 * d)


F_star = brentq(lambda F: np.log(fowler_nordheim(F) / J_LIMIT), 0.5, 10)
gaps = [2.0, 3.0, 10.0, 30.0]
onsets = [(onset(J_plain, d), onset(J_image, d)) for d in gaps]
for d, pair in zip(gaps, onsets):
    assert max(pair) < V_min
    if d >= 3:
        assert abs(pair[0] / (F_star * d) - 1) < 0.01


def crossing(model):
    return brentq(lambda d: np.log(model(V_min, d) / J_LIMIT), 40, 400)


cross_plain, cross_image = crossing(J_plain), crossing(J_image)
assert abs(cross_plain * F_star / V_min - 1) < 0.01
assert cross_image < d_dead

# upper estimate of the field made by electrons in transit, image-barrier current
transit = 3e-9 * np.sqrt(2 * sc.m_e / (sc.e * 10.0))
space_charge = table[0][2] * transit / sc.epsilon_0 / (10.0 / 3e-9)
assert space_charge < 1e-3
gain_bound = feedback_gain(3.0 / PATH)
assert gain_bound < 1.01 and 10.0 - PHI < V_ION

print(f"Free path {PATH:.0f} nm; ionization voltage {V_ION:.0f} V; gamma {GAMMA}")
print(f"Work function {PHI} eV; Fermi energy {E_FERMI} eV")
print(f"Leakage limit J* = {J_LIMIT:.0f} A/m^2")
print(f"ln(1+1/gamma) = {log_gain:.4f}")
print(f"Paschen minimum (local approximation) = {V_min:.1f} V at gap {d_min:.0f} nm")
print(f"No avalanche solution at or below gap {d_dead:.0f} nm")
print(f"alpha at {test_field:.3f} V/nm: formula {alpha(test_field):.4e} /nm")
print(f"alpha at same field: simulated {alpha_mc:.4e} /nm")
print(f"Feedback test, alpha*d = {growth:.0f}: formula {feedback_gain(growth):.3f}")
print(f"Feedback test: discretized continuity {current_grid:.3f}")
print(f"Short-gap test: gap {short_d:.0f} nm, voltage {short_V:.0f} V")
print(f"  ionizations per electron, simulated {short_mc:.4f}")
print(f"  short-gap formula {short_formula:.4f}; local alpha*d {short_local:.4f}")
print(f"Constant b = {B_FN:.4f} V/nm/eV^1.5")
print(f"Constant C = {SUPPLY:.4e} A/m^2/eV^2")
print(f"Constant a = e^3/(8 pi h) = {A_FN:.4e} A/m^2 eV/(V/nm)^2")
print("Main case: gap 3 nm, voltage 10 V")
print(f"  field {10/3:.3f} V/nm; d/free path {3/PATH:.4f}")
print(f"  upper bound on gas gain with feedback {gain_bound:.5f}")
print(f"  largest kinetic energy before anode, without image force, {10-PHI:.1f} eV")
print(f"  exponent G0 {G_main:.3f}; decay energy w {w_main:.4f} eV")
print(f"  Fowler-Nordheim J {fowler_nordheim(10/3):.4e} A/m^2")
print(f"  with first correction {corrected:.4e} A/m^2")
print(f"  space-charge field / applied field < {space_charge:.1e}")
print("J in A/m^2: WKB plain | exact plain | WKB with image")
for (d, V), row in zip(cases, table):
    print(f"  {d:.0f} nm, {V:.0f} V: {row[0]:.3e} | {row[1]:.3e} | {row[2]:.3e}")
print("Exact/WKB ratio, same cases: "
      + ", ".join(f"{row[1]/row[0]:.2f}" for row in table))
print("Image/plain WKB ratio, same cases: "
      + ", ".join(f"{row[2]/row[0]:.3g}" for row in table))
print(f"1 nm, 1 V: G0 {G_direct:.3f}; w {w_direct:.4f} eV")
print(f"1 nm, 1 V: linearized J {J_lin_direct:.3e} A/m^2")
print(f"1 nm, 1 V: misapplied Fowler-Nordheim {fowler_nordheim(1.0):.2e} A/m^2")
print(f"20 nm, 1 V: log10(J / (A/m^2)) plain {np.log10(J_plain(1.0, 20.0)):.1f}")
print(f"20 nm, 1 V: log10(J / (A/m^2)) image {np.log10(J_image(1.0, 20.0)):.1f}")
print(f"Image energy at middle of 3 nm gap {image_energy(1.5, 3.0):.4f} eV")
print(f"Fowler-Nordheim field for J*: F* = {F_star:.4f} V/nm")
print("Onset voltage for J*: plain | image | F* d")
for d, pair in zip(gaps, onsets):
    print(f"  {d:.0f} nm: {pair[0]:.3f} V | {pair[1]:.3f} V | {F_star*d:.3f} V")
print(f"Gap where onset = Paschen minimum: plain {cross_plain:.1f} nm")
print(f"Same gap with image barrier: {cross_image:.1f} nm")
print(f"Estimate V_min/F* = {V_min/F_star:.1f} nm")
print("PASS")
```

Running it gives:

```
Free path 1000 nm; ionization voltage 15 V; gamma 0.01
Work function 4.5 eV; Fermi energy 8.0 eV
Leakage limit J* = 1 A/m^2
ln(1+1/gamma) = 4.6151
Paschen minimum (local approximation) = 188.2 V at gap 12545 nm
No avalanche solution at or below gap 4615 nm
alpha at 0.015 V/nm: formula 3.6788e-04 /nm
alpha at same field: simulated 3.6817e-04 /nm
Feedback test, alpha*d = 3: formula 24.823
Feedback test: discretized continuity 24.824
Short-gap test: gap 50 nm, voltage 30 V
  ionizations per electron, simulated 0.0242
  short-gap formula 0.0250; local alpha*d 0.0488
Constant b = 6.8309 V/nm/eV^1.5
Constant C = 1.6183e+14 A/m^2/eV^2
Constant a = e^3/(8 pi h) = 1.5414e+12 A/m^2 eV/(V/nm)^2
Main case: gap 3 nm, voltage 10 V
  field 3.333 V/nm; d/free path 0.0030
  upper bound on gas gain with feedback 1.00303
  largest kinetic energy before anode, without image force, 5.5 eV
  exponent G0 19.562; decay energy w 0.1534 eV
  Fowler-Nordheim J 1.2154e+04 A/m^2
  with first correction 1.1533e+04 A/m^2
  space-charge field / applied field < 4.9e-07
J in A/m^2: WKB plain | exact plain | WKB with image
  3 nm, 10 V: 1.159e+04 | 2.435e+04 | 4.492e+06
  3 nm, 6 V: 9.215e-03 | 3.100e-02 | 1.793e+01
  1 nm, 1 V: 3.223e+04 | 1.199e+05 | 5.344e+07
Exact/WKB ratio, same cases: 2.10, 3.36, 3.72
Image/plain WKB ratio, same cases: 388, 1.95e+03, 1.66e+03
1 nm, 1 V: G0 20.479; w 0.3896 eV
1 nm, 1 V: linearized J 2.895e+04 A/m^2
1 nm, 1 V: misapplied Fowler-Nordheim 1.64e-17 A/m^2
20 nm, 1 V: log10(J / (A/m^2)) plain -167.1
20 nm, 1 V: log10(J / (A/m^2)) image -161.3
Image energy at middle of 3 nm gap -0.3327 eV
Fowler-Nordheim field for J*: F* = 2.3095 V/nm
Onset voltage for J*: plain | image | F* d
  2 nm: 4.588 V | 1.902 V | 4.619 V
  3 nm: 6.936 V | 5.426 V | 6.929 V
  10 nm: 23.121 V | 19.142 V | 23.095 V
  30 nm: 69.364 V | 57.474 V | 69.286 V
Gap where onset = Paschen minimum: plain 81.4 nm
Same gap with image barrier: 98.2 nm
Estimate V_min/F* = 81.5 nm
PASS
```
